# Capacitance Bounds for a Stadium-Shaped Nanosheet

**The system.** A long nanosheet has a stadium cross-section: two flat faces of length $W$, closed by two semicircles of radius $R$. An insulator of uniform thickness $t$ surrounds it, and a gate covers the outside of the insulator. Sheet and gate are both equipotentials. Let $s$ be the distance from the sheet surface, so that $0\le s\le t$. The permittivity $\varepsilon(s)$ is positive and may be constant or change from layer to layer, but it depends on $s$ alone. All capacitances are per unit length, and effects of the far ends of the sheet are neglected.

Write the potential as $V\phi$, with the gate grounded. Then $\phi=1$ on the sheet, $\phi=0$ on the gate, and $\nabla\cdot(\varepsilon\nabla\phi)=0$ between them.

## (a) Express the capacitance as an integral over the insulator.

**Answer.** Let $\mathbf n$ point from the sheet into the insulator. By Gauss's law the charge on the sheet, divided by $V$, is

$$C=-\oint_{\rm sheet}\varepsilon\,\mathbf n\cdot\nabla\phi\,dl .$$

Since $\varepsilon\nabla\phi$ has no divergence, $\varepsilon|\nabla\phi|^2=\nabla\cdot(\phi\,\varepsilon\nabla\phi)$. The divergence theorem turns the area integral into boundary terms. The gate gives nothing because $\phi=0$ there. On the sheet $\phi=1$, and the normal leaving the insulator is $-\mathbf n$. Terms at an interface between layers cancel, because $\phi$ and the normal component of $\varepsilon\nabla\phi$ are continuous. Hence

$$C=\int\varepsilon|\nabla\phi|^2\,dA .$$

This is twice the stored energy per unit length, divided by $V^2$.

## (b) Cut the insulator along the four normals where flats meet arcs. Show that the separate planar and half-cylindrical capacitances add up to a lower bound on $C$.

**Answer.** On a flat, let $u=x$ be the position along the face and set $h=1$. On an end, let $u=\theta$ be the polar angle about the centre of the semicircle and set $h=R+s$. In both regions

$$dA=h\,du\,ds,\qquad |\nabla\phi|^2=\phi_s^2+\frac{\phi_u^2}{h^2},$$

where subscripts denote derivatives. Dropping the non-negative second term gives

$$C\ge\int du\int_0^t\varepsilon h\,\phi_s^2\,ds .$$

Every normal runs from $\phi=1$ to $\phi=0$, so $\int_0^t\phi_s\,ds=-1$. Write $\phi_s=(\sqrt{\varepsilon h}\,\phi_s)(1/\sqrt{\varepsilon h})$ and apply the Cauchy–Schwarz inequality:

$$1=\left(\int_0^t\phi_s\,ds\right)^2\le\int_0^t\varepsilon h\,\phi_s^2\,ds\;\int_0^t\frac{ds}{\varepsilon h}.$$

The first factor on the right is therefore at least $1/\int_0^t ds/(\varepsilon h)$. Integrating over $u$, the two flats contribute a total length $2W$ and the two ends a total angle $2\pi$:

$$C\ge C_{\rm split}=\frac{2W}{\int_0^t ds/\varepsilon}+\frac{2\pi}{\int_0^t ds/[\varepsilon(R+s)]}.$$

For constant $\varepsilon$ the integrals are $t/\varepsilon$ and $\ln(1+t/R)/\varepsilon$, so

$$C_{\rm split}=\varepsilon\left[\frac{2W}{t}+\frac{2\pi}{\ln(1+t/R)}\right].$$

The first term is two planar capacitors and the second is two halves of a coaxial one. The proof does not assume that the true field lines are normal to the sheet. Physically, the cuts act as walls that no electric flux may cross, and this restriction cannot raise the capacitance.

## (c) Can equality hold? Find an expression for the error of the splitting.

**Answer.** Equality requires $\phi_u=0$ and, on each normal, $\varepsilon h\phi_s$ independent of $s$. Then $\phi_s\propto1/\varepsilon$ on the flats and $\phi_s\propto1/[\varepsilon(R+s)]$ on the ends. Both profiles fall from 1 to 0, but they could agree at a cut only if $R+s$ were constant, which it is not. The true potential is continuous, so the inequality is strict for $W,R,t>0$.

Let $\phi_0$ be the potential of the separated capacitors, and let $w=\phi-\phi_0$ in each piece. Then

$$C=C_{\rm split}+2\int\varepsilon\nabla\phi_0\cdot\nabla w\,dA+\int\varepsilon|\nabla w|^2dA .$$

Because $\nabla\cdot(\varepsilon\nabla\phi_0)=0$ in each piece, the middle integral equals the boundary integral of $w\,\varepsilon\,\partial_n\phi_0$. On the electrodes $w=0$. On the cuts $\partial_n\phi_0=0$, because $\phi_0$ varies only along the normals. The middle term vanishes, leaving

$$C-C_{\rm split}=\int\varepsilon|\nabla w|^2\,dA ,$$

with the integral taken piece by piece. The error is thus quadratic in the correction needed to join the potentials.

## (d) Find a matching upper bound, and examine small and large $W$.

**Answer.** Let $\eta=\phi+v$ be any continuous trial potential with the correct electrode values, so that $v=0$ on both electrodes. In the expansion of $\int\varepsilon|\nabla\eta|^2dA$ the cross term vanishes, because $\varepsilon\nabla\phi$ has no divergence and $v$ is zero on the boundary. Thus

$$\int\varepsilon|\nabla\eta|^2dA=C+\int\varepsilon|\nabla v|^2dA\ge C,$$

which is Dirichlet's principle. Choose $\eta=f(s)$, which is continuous across the cuts. The curve at distance $s$ has length $P(s)=2W+2\pi(R+s)$, so the trial integral is $\int_0^t\varepsilon P f'^2ds$. By the Cauchy–Schwarz argument of part (b), its smallest value is $1/\int_0^t ds/(\varepsilon P)$, reached when $\varepsilon Pf'$ is constant. Taking $2\pi$ out of $P$,

$$C\le C_{\rm up}=\frac{2\pi}{\int_0^t ds/[\varepsilon(R+W/\pi+s)]}.$$

For constant $\varepsilon$ this is $2\pi\varepsilon/\ln[1+t/(R+W/\pi)]$.

As $W\to0$, both bounds become the coaxial result $2\pi\varepsilon/\ln(1+t/R)$. For large $W$, put $z=t/(R+W/\pi)$ and use $1/\ln(1+z)=1/z+1/2+O(z)$:

$$C_{\rm up}=\varepsilon\left[\frac{2W}{t}+\frac{2\pi R}{t}+\pi\right]+O(1/W).$$

Subtracting $C_{\rm split}$ cancels the term proportional to $W$. At fixed $R$, $t$ and $\varepsilon$, the absolute error therefore stays bounded while $C$ grows as $W$, and the relative error falls at least as fast as $1/W$. If instead $R\to0$ at fixed $W\gg t$, the end term of $C_{\rm split}$ tends to zero, though only logarithmically, and the width of the bracket slowly approaches about $\pi\varepsilon$. The lower bound survives, but it captures a shrinking share of the edge field. The loss is slow: at $R/t=0.001$ the end term is still $0.91\varepsilon$, against a true edge contribution $C-2W\varepsilon/t$ of about $1.96\varepsilon$.

## (e) For constant $\varepsilon$, find the leading error when $t\ll R$ and $t\ll W$.

**Answer.** Let $a=t/R$ and $\sigma=s/t$. At a cut, the flat value of $\phi_0$ minus the end value is

$$g(\sigma)=\frac{\ln(1+a\sigma)}{\ln(1+a)}-\sigma .$$

To first order in $a$, the quotient is $\sigma(1-a\sigma/2)(1+a/2)$, so $g=(a/2)\sigma(1-\sigma)$.

Near a cut the curved insulator looks like a straight strip, to leading order. Let $x$ run along the strip, with the flat at $x<0$ and the end at $x>0$. Continuity of $\phi$ gives $w_{\rm end}-w_{\rm flat}=g$ at $x=0$. Continuity of flux makes $\partial_xw$ continuous, because $\partial_x\phi_0=0$ on both sides. Write $g=\sum_n g_n\sin n\pi\sigma$. The decaying solutions that meet both conditions are

$$w=\pm\sum_n\frac{g_n}{2}\sin(n\pi\sigma)\,e^{-n\pi|x|/t},$$

with the plus sign in the end. For one mode on one side, the $\sin^2$ and $\cos^2$ parts of $|\nabla w|^2$ add to a constant across the strip, and

$$\int\varepsilon|\nabla w|^2dA=\varepsilon\frac{g_n^2}{4}\left(\frac{n\pi}{t}\right)^2 t\,\frac{t}{2n\pi}=\frac{\varepsilon n\pi g_n^2}{8}.$$

Different modes are orthogonal. The two sides of a cut together cost $\varepsilon n\pi g_n^2/4$ per mode.

The coefficients are $g_n=a\int_0^1\sigma(1-\sigma)\sin(n\pi\sigma)\,d\sigma$. Two integrations by parts, whose boundary terms vanish, give

$$g_n=\frac{2a}{(n\pi)^2}\int_0^1\sin(n\pi\sigma)\,d\sigma=\frac{2a[1-(-1)^n]}{(n\pi)^3}.$$

This is $4a/(n\pi)^3$ for odd $n$ and zero for even $n$. The lengths $W$ and $\pi R$ are much larger than $t$, so the four cuts act independently:

$$C-C_{\rm split}\simeq4\varepsilon\sum_{n\,\rm odd}\frac{n\pi}{4}\frac{16a^2}{n^6\pi^6}=\frac{16\varepsilon a^2}{\pi^5}\sum_{n\,\rm odd}\frac1{n^5}.$$

Removing the even terms from $\zeta(5)=\sum_{n\ge1}n^{-5}$ leaves $(1-2^{-5})\zeta(5)=31\zeta(5)/32$. Therefore

$$C-C_{\rm split}\simeq\frac{31\,\zeta(5)}{2\pi^5}\,\varepsilon\left(\frac tR\right)^2=0.0525\,\varepsilon\left(\frac tR\right)^2 .$$

## (f) Devise a numerical test that could expose a false bound, and interpret its results.

**Answer.** The numerical value of $C$ must itself be enclosed, since an uncontrolled error could hide a violation. Finite-element potentials give values above $C$ by Dirichlet's principle. For values below $C$, take any divergence-free field $\mathbf D$ carrying unit flux from sheet to gate. The divergence theorem gives $-\int\mathbf D\cdot\nabla\phi\,dA=1$, and Cauchy–Schwarz then gives

$$C\ge\frac{1}{\int|\mathbf D|^2/\varepsilon\,dA},$$

which is Thomson's principle. Such fields are built from a finite-element stream function.

For constant $\varepsilon$, with capacitances in units of $\varepsilon$, the results are as follows. The two numerical bounds agree to the digits shown.

| $W/t$ | $R/t$ | $C_{\rm split}$ | numerical $C$ | $C_{\rm up}$ |
|---|---|---|---|---|
| 0.5 | 0.3 | 5.2850 | 5.3723 | 5.4342 |
| 5 | 0.1 | 12.6203 | 12.8877 | 13.5276 |
| 2.4 | 0.4 | 9.8155 | 9.8954 | 10.1322 |
| 10 | 1 | 29.0647 | 29.0897 | 29.3126 |
| 4 | 10 | 73.9235 | 73.9240 | 73.9290 |

The ordering holds in every row. The largest error in the table is for the sharp-edged sheet with $R/t=0.1$: $(12.8877-12.6203)/12.8877=2.1\%$ of $C$.

A second method uses no cuts and no curvilinear coordinates. It places unknown charges on short straight panels along both electrodes and solves for the prescribed potentials. For the third shape it gives 9.8954, in agreement with the finite elements and above the splitting value by the same 0.080.

The law of part (e) was tested at $W/t=20$. The computed error divided by the predicted one is 0.961 at $t/R=0.04$ and 0.980 at $t/R=0.02$. Linear extrapolation to $t/R=0$ gives 0.999, which supports the coefficient.

## (g) Apply the bounds to a silicon nanosheet with $W=20$ nm and $R=2.5$ nm, covered by 1 nm of SiO$_2$ and 2 nm of HfO$_2$. Take relative permittivities 3.9 and 20.

**Answer.** With $\varepsilon=\varepsilon_0\varepsilon_r$, the two integrals are

$$\int_0^t\frac{ds}{\varepsilon_r}=\frac{1}{3.9}+\frac{2}{20}=0.3564\ {\rm nm},$$

$$\int_0^t\frac{ds}{\varepsilon_r(R+s)}=\frac{\ln(3.5/2.5)}{3.9}+\frac{\ln(5.5/3.5)}{20}=0.10887 .$$

Using $\varepsilon_0=8.854\times10^{-3}$ fF/µm,

$$C_{\rm flat}=\varepsilon_0\frac{40}{0.3564}=0.9937\ {\rm fF/\mu m},\qquad C_{\rm ends}=\varepsilon_0\frac{2\pi}{0.10887}=0.5110\ {\rm fF/\mu m}.$$

Hence $C_{\rm split}=1.5047$ fF/µm, or 1.5047 nF/m. The upper bound is 1.5187 fF/µm, so the formulas alone fix the ideal capacitance to within 0.93% of $C_{\rm split}$. The numerical value is 1.5066 fF/µm, which makes the splitting error 0.12% of $C$.

The field energy of $w$ gives an error of 1.864 aF/µm, matching the direct difference $1.50655-1.50469=0.00186$ fF/µm. With radius and layers fixed, the error is 1.841 aF/µm at $W=5$ nm and 1.864 aF/µm at both 20 and 40 nm. The error levels off. Part (d) showed that it stays bounded for constant $\varepsilon$, and the same holds for layers. Since $P=2W+2\pi(R+s)$, the upper bound $1/\int_0^t ds/(\varepsilon P)$ equals $2W/\int_0^t ds/\varepsilon$ plus a term that stays finite as $W$ grows. The part proportional to $W$ again cancels against $C_{\rm split}$.

## (h) Is $C_{\rm split}$ also a lower bound on the gate capacitance of the real transistor?

**Answer.** No. The proof needs an equipotential sheet surface carrying all the charge, whereas electrons in silicon lie at a finite depth and need a rising Fermi level to increase their density. These effects were estimated for a wide flat sheet at 300 K with 0.5 V across the insulator, which corresponds to $1.55\times10^{13}$ electrons/cm$^2$, counting both faces. A self-consistent Schrödinger–Poisson calculation for (100) faces, with anisotropic effective masses, hard walls and no exchange or correlation, gives a differential capacitance 24% below that of the metallic sheet. This figure depends on bias: in the same model it is about 47% at 0.05 V, 29% at 0.25 V and 20% at 1 V across the insulator. Letting the wave functions penetrate the SiO$_2$, or adding a rough local exchange-correlation term, lowers the value at 0.5 V to about 23%, and both together lower it to about 21%. Applied to the flats alone, this removes about $0.243\times0.994=0.24$ fF/µm. Even with the ends left unreduced, the total falls to about 1.3 fF/µm, below $C_{\rm split}$. This total is the capacitance between gate and sheet, per unit length, away from the gate ends. The capacitance measured on a whole transistor also contains fringe capacitance from the gate to source and drain. That part is not included here, and in a short gate it can be as large as the reduction just found. In this estimate the assumption of a metallic sheet matters far more than the splitting.

The dimensions are roughly those of silicon gate-all-around nanosheets. The stack is equivalent to 1.39 nm of SiO$_2$, which is on the thick side for scaled logic. Other neglected effects have the following sizes:

- **Breakdown.** In the split model the SiO$_2$ field at the sheet is 3.6 MV/cm on the flats and 4.7 MV/cm on the ends, against a rough breakdown field of 10 MV/cm. The HfO$_2$ field is about 0.7 MV/cm, against roughly 4 MV/cm.
- **Tunnelling.** A WKB estimate with rough barriers and masses gives a leakage near 0.05 A/cm$^2$ of sheet area, with both faces counted and all electrons placed at the Fermi level. Its exponent is 20.5, so a 10% change in the exponent alters the current by a factor of about 8. With inputs this rough, even the order of magnitude is uncertain.
- **Finite gate length.** In an empty, infinitely wide sheet the slowest source or drain disturbance decays over 3.7 nm. For the 20 nm sheet with its gated ends the length is slightly shorter, about 3.4 nm. The estimates below use the wide-sheet value and follow only this slowest mode. At the middle of a 15 nm gate, 7.5 nm from either end, a disturbance from one end has fallen to $e^{-7.5/3.7}\approx0.13$ of its value at that end. Equal disturbances from source and drain add there to about a quarter of the edge value. This length applies to a nearly empty sheet, below threshold. In a conducting sheet the electrons screen the disturbance and shorten its decay. The two-dimensional capacitance describes the part of the gate that lies several of the relevant decay lengths from both ends.

Most of the computed values are listed in the numerical output below. It does not include the quantum reductions at other biases or with the added effects, the 3.4 nm decay length, or the edge terms quoted in part (d) for $R/t=0.001$.

## Numbers as computed

```
SHAPE TESTS: t=1, eps=1; C in units of eps0
W/t, R/t, split, numerical low, numerical high, ceiling
0.5 0.3 5.284953 5.372311 5.372311 5.434224
5.0 0.1 12.620292 12.887694 12.887694 13.527584
2.4 0.4 9.815462 9.895362 9.895362 10.132236
10.0 1.0 29.064720 29.089718 29.089718 29.312630
4.0 10.0 73.923549 73.924026 73.924026 73.928951
Boundary-charge C for W/t=2.4, R/t=0.4: 9.89536 eps0
Thin-law coefficient: 0.052521 (dimensionless)
Error / thin law at t/R=0.04, 0.02: 0.96139, 0.98035
Extrapolated ratio at t/R=0: 0.99932
DEVICE EXAMPLE
Flat length W: 20.0 nm; end radius R: 2.5 nm
Sheet thickness: 5.0 nm; overall width: 25.0 nm
SiO2: 1.0 nm, relative permittivity 3.9
HfO2: 2.0 nm, relative permittivity 20.0
Insulator voltage: 0.50 V; temperature: 300 K
Flat int ds/eps: 0.356410 nm
End int ds/(eps(R+s)): 0.108874
SiO2-equivalent thickness: 1.3900 nm
Flat contribution: 0.993707 fF/um
End contribution: 0.510980 fF/um
Split lower bound: 1.504687 fF/um
Numerical lower C: 1.5065510 fF/um
Numerical upper C: 1.5065510 fF/um
Analytic upper bound: 1.518721 fF/um
Splitting error / C: 0.1237 percent
Analytic bracket width / split: 0.933 percent
Error at W=5 nm: 1.84061 aF/um
Error at W=20 nm: 1.86385 aF/um
Error at W=40 nm: 1.86385 aF/um
NEGLECTED EFFECTS
Si mass ratios: 0.916 longitudinal, 0.19 transverse (inputs)
Si relative permittivity: 11.7 (input)
Electron sheet density, both faces: 1.551e+13 cm^-2
Fermi level above surface band edge: 0.1967 eV
Flat C with quantum charge / metal-sheet C: 0.7568
Quantum-charge reduction: 24.3 percent
SiO2 field, flat and end: 3.60, 4.71 MV/cm
HfO2 field, flat and end: 0.70, 0.66 MV/cm
Rough breakdown inputs: SiO2 10, HfO2 4 MV/cm
Tunnel barriers SiO2, HfO2: 3.1, 1.5 eV (rough inputs)
Tunnel masses SiO2, HfO2: 0.5, 0.2 m_e (rough inputs)
WKB exponent: 20.52
Leakage estimate, both flat faces: 4.8e-02 A/cm^2
Source/drain decay length: 3.67 nm
```
